# TE, TM and unpolarised contrast of two-beam interference

Two coherent plane waves crossing in a resist form intensity fringes if their electric fields are not perpendicular. At a given wavelength and refractive index, the crossing angle fixes the fringe pitch. For linearly polarised waves of equal amplitude, the angle between the electric fields fixes the intensity contrast. The derivation below gives the contrast for each polarisation as a function of pitch, wavelength and refractive index.

## Premises and conventions

1. The recording medium is homogeneous, isotropic, non-magnetic and lossless, with a real refractive index $n_r>0$. The vacuum wavelength is $\lambda$, so the wavenumber in the medium is $k=2\pi n_r/\lambda$.
2. The axis $z$ points into the medium, and $x$ lies along its surface. Two plane waves travel in the $x$–$z$ plane at angles $+\theta$ and $-\theta$ to $z$, with $0<\theta<\pi/2$. Both angles are measured inside the medium.
3. The waves have equal amplitudes and are mutually coherent. No other wave is present in the medium.
4. TE denotes an electric field along $y$, perpendicular to the plane of the two wavevectors. TM denotes an electric field in that plane.
5. Fields are written as complex amplitudes with the time factor $e^{-i\omega t}$. The time average of the squared real field is $|\mathbf E|^2/2$. The constant factor does not affect contrast, so the electric intensity is defined as $I=|\mathbf E|^2$.

The fringes will have the form

$$
I(x)=\bar I\left[1+C\cos\frac{2\pi x}{p}\right],
$$

where $\bar I$ is the mean intensity and $p$ is the full pitch, equal to twice the half-pitch. The coefficient $C$ is the **signed contrast**. The extreme intensities are $\bar I(1+|C|)$ and $\bar I(1-|C|)$, so

$$
\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}=|C| .
$$

The sign of $C$ records whether $x=0$ is a bright or a dark line.

## Wavevectors and pitch

The wavevectors are

$$
\mathbf k_1=k(\sin\theta,\,0,\,\cos\theta),\qquad
\mathbf k_2=k(-\sin\theta,\,0,\,\cos\theta).
$$

Let $\mathbf e_1$ and $\mathbf e_2$ be real unit vectors along the two electric fields, and let $a$ be the common complex amplitude. A constant phase difference between the waves displaces the fringes along $x$. The origin of $x$ is chosen so that this phase difference is zero there. The total field is then

$$
\mathbf E=a\left(\mathbf e_1e^{i\mathbf k_1\cdot\mathbf r}
+\mathbf e_2e^{i\mathbf k_2\cdot\mathbf r}\right).
$$

Multiplying by the complex conjugate gives four terms. The two direct terms contribute $|a|^2$ each, because the vectors have unit length. The two cross terms are complex conjugates of each other, so their sum is twice their real part:

$$
I=2|a|^2\left\{1+(\mathbf e_1\cdot\mathbf e_2)
\cos\left[(\mathbf k_1-\mathbf k_2)\cdot\mathbf r\right]\right\}.
$$

The $z$ components of the wavevectors cancel in the difference:

$$
(\mathbf k_1-\mathbf k_2)\cdot\mathbf r=2kx\sin\theta\equiv\delta .
$$

The intensity is therefore independent of $z$. One period corresponds to an increase of $\delta$ by $2\pi$, which gives $2kp\sin\theta=2\pi$. Inserting $k=2\pi n_r/\lambda$ yields

$$
p=\frac{\lambda}{2n_r\sin\theta},
\qquad
\sin\theta=\frac{\lambda}{2pn_r}.
$$

The condition $\theta<\pi/2$ requires $p>\lambda/(2n_r)$. Comparing the intensity with the definition of $C$ gives

$$
C=\mathbf e_1\cdot\mathbf e_2 .
$$

For linearly polarised waves of equal amplitude, the signed contrast is the cosine of the angle between their electric fields.

## TE polarisation

Both TE fields point along $y$, so $\mathbf e_1=\mathbf e_2=\hat{\mathbf y}$. Hence

$$
I_{\rm TE}=2|a|^2(1+\cos\delta),\qquad C_{\rm TE}=1 .
$$

The TE contrast does not depend on $\theta$, and the dark lines have zero electric intensity.

## TM polarisation

A plane wave in an isotropic medium has its electric field perpendicular to its wavevector. In the $x$–$z$ plane this fixes each TM direction up to a sign. The sign is chosen so that both $x$ components are positive:

$$
\mathbf e_1=(\cos\theta,\,0,\,-\sin\theta),\qquad
\mathbf e_2=(\cos\theta,\,0,\,\sin\theta).
$$

Orthogonality follows by multiplication:

$$
\mathbf e_1\cdot\mathbf k_1=k(\cos\theta\sin\theta-\sin\theta\cos\theta)=0,
$$

$$
\mathbf e_2\cdot\mathbf k_2=k(-\cos\theta\sin\theta+\sin\theta\cos\theta)=0 .
$$

With this convention, zero phase difference at $x=0$ means that the $x$ components of the two fields are equal there. Their scalar product is

$$
\mathbf e_1\cdot\mathbf e_2=\cos^2\theta-\sin^2\theta=\cos2\theta ,
$$

and therefore

$$
I_{\rm TM}=2|a|^2(1+\cos2\theta\cos\delta),\qquad
C_{\rm TM}=\cos2\theta .
$$

### Loss and reversal of the TM fringes

The separate field components show how the contrast is lost. Since $e^{i\delta/2}+e^{-i\delta/2}=2\cos(\delta/2)$ and $e^{i\delta/2}-e^{-i\delta/2}=2i\sin(\delta/2)$, their intensities are

$$
|E_x|^2=4|a|^2\cos^2\theta\cos^2\frac{\delta}{2}
=2|a|^2\cos^2\theta\,(1+\cos\delta),
$$

$$
|E_z|^2=4|a|^2\sin^2\theta\sin^2\frac{\delta}{2}
=2|a|^2\sin^2\theta\,(1-\cos\delta).
$$

Each component forms fringes of full contrast, but the bright lines of one coincide with the dark lines of the other. Their weights are $\cos^2\theta$ and $\sin^2\theta$. Adding the two expressions recovers $I_{\rm TM}$.

At $\theta=\pi/4$ the weights are equal and the modulation cancels. The two TM fields are then perpendicular, and the electric intensity is uniform. For $\theta>\pi/4$ the $z$ component has the larger weight, so $C_{\rm TM}<0$: the line at $x=0$ is dark and the line at $x=p/2$ is bright. The magnitude of the contrast is then $|\cos2\theta|$, and the negative sign expresses the reversal.

Since $\sin(\pi/4)=1/\sqrt2$, the TM contrast vanishes at the pitch

$$
p_0=\frac{\lambda}{\sqrt2\,n_r}.
$$

It is positive for $p>p_0$ and negative for $\lambda/(2n_r)<p<p_0$.

## Unpolarised light

Let $a_s$ and $a_p$ be the TE and TM amplitudes of a wave. For unpolarised light they fluctuate in time, with equal mean squares $\langle|a_s|^2\rangle=\langle|a_p|^2\rangle$ and no mutual correlation. Two further premises connect the beams:

- both beams carry the same pair $(a_s,a_p)$ at each instant throughout the region considered;
- the phase difference between the beams is the same for TE and TM, under the sign convention above.

The first premise keeps the beams mutually coherent. The second places the TE and TM fringes on the same origin.

The total TE field lies along $y$, and the total TM field lies in the $x$–$z$ plane. Their scalar product is zero at every point, so the intensities add without a cross term:

$$
I=2|a_s|^2(1+\cos\delta)+2|a_p|^2(1+\cos2\theta\cos\delta).
$$

Define the TE fraction of the electric intensity of each beam in the medium as

$$
f=\frac{\langle|a_s|^2\rangle}
{\langle|a_s|^2\rangle+\langle|a_p|^2\rangle}.
$$

Averaging over the fluctuations and dividing the coefficient of $\cos\delta$ by the mean intensity gives

$$
C(f)=f+(1-f)\cos2\theta .
$$

For unpolarised light in the medium, $f=1/2$. With $\cos2\theta=2\cos^2\theta-1$,

$$
C_{\rm U}=\frac{1+\cos2\theta}{2}=\cos^2\theta .
$$

This contrast remains positive throughout $0<\theta<\pi/2$. At $\theta=\pi/4$ the TM part supplies a uniform background and the TE part supplies the modulation, so $C_{\rm U}=1/2$.

The cross term vanishes by geometry, whatever the correlation between $a_s$ and $a_p$. The same value $\cos^2\theta$ therefore applies to any polarisation state with $f=1/2$ that satisfies the two premises connecting the beams.

## Contrast as a function of pitch

Inserting $\sin\theta=\lambda/(2pn_r)$ into $\cos2\theta=1-2\sin^2\theta$ and $\cos^2\theta=1-\sin^2\theta$ gives

$$
C_{\rm TE}=1,\qquad
C_{\rm TM}=1-\frac{\lambda^2}{2n_r^2p^2},\qquad
C_{\rm U}=1-\frac{\lambda^2}{4n_r^2p^2}.
$$

The loss of contrast for unpolarised light is half the loss of signed contrast for TM light.

## Light that is unpolarised before it enters the medium

The value $f=1/2$ was imposed inside the medium. If the beams are unpolarised in vacuum, refraction at the surface changes $f$. Let the medium fill the half-space $z>0$ with a flat surface, and let $\theta_0<\pi/2$ be the angle in vacuum. Continuity of the tangential wavevector gives

$$
\sin\theta_0=n_r\sin\theta=\frac{\lambda}{2p}.
$$

Let an incident wave have unit electric amplitude, and let $r$ and $t$ be the reflected and transmitted amplitudes. For TM, $r_p$ is defined through the tangential electric field. Continuity of the tangential electric and magnetic fields gives, for TE,

$$
1+r_s=t_s,\qquad
\cos\theta_0(1-r_s)=n_r\cos\theta\,t_s,
$$

and for TM,

$$
\cos\theta_0(1+r_p)=\cos\theta\,t_p,\qquad
1-r_p=n_rt_p .
$$

Eliminating the reflected amplitudes yields

$$
t_s=\frac{2\cos\theta_0}{\cos\theta_0+n_r\cos\theta},\qquad
t_p=\frac{2\cos\theta_0}{n_r\cos\theta_0+\cos\theta}.
$$

Both coefficients are real and positive, so they add no phase difference between TE and TM. By mirror symmetry they are the same for both beams. Substituting $n_r=\sin\theta_0/\sin\theta$ into their ratio gives

$$
\frac{t_s}{t_p}
=\frac{\sin\theta_0\cos\theta_0+\sin\theta\cos\theta}
{\sin\theta\cos\theta_0+\sin\theta_0\cos\theta}.
$$

The numerator equals $\sin(\theta_0+\theta)\cos(\theta_0-\theta)$, and the denominator equals $\sin(\theta_0+\theta)$. With $\Delta=\theta-\theta_0$,

$$
\frac{t_s}{t_p}=\cos\Delta,\qquad
f=\frac{t_s^2}{t_s^2+t_p^2}=\frac{\cos^2\Delta}{1+\cos^2\Delta}.
$$

The change relative to $f=1/2$ follows from $C(f)=1-2(1-f)\sin^2\theta$:

$$
\cos^2\theta-C(f)=(1-2f)\sin^2\theta
=\frac{\sin^2\theta\,\sin^2\Delta}{1+\cos^2\Delta}.
$$

The right-hand side is non-negative. Under these premises, refraction at the surface cannot raise the signed contrast above $\cos^2\theta$.

## Numerical illustration

Consider fringes of half-pitch 8 nm formed at a vacuum wavelength of 13.5 nm in a model resist with an assumed real index of 0.97. The full pitch is $p=$ 16.0 nm. The angle in the resist follows from

$$
\sin\theta=\frac{\lambda}{2pn_r},
$$

which gives $\sin\theta=$ 0.4349 and $\theta=$ 25.8°.

The ratio of extreme intensities is $I_{\min}/I_{\max}=(1-|C|)/(1+|C|)$. The results are:

| Polarisation in the resist | Signed contrast $C$ | $I_{\min}/I_{\max}$ |
|---|---:|---:|
| TE | 1 | 0 |
| TM | 0.622 | 0.233 |
| Unpolarised | 0.811 | 0.104 |

The TM contrast would vanish at a half-pitch of $p_0/2=$ 4.92 nm. The chosen half-pitch is larger, so the TM fringes are not reversed and their bright lines coincide with those of the TE fringes.

If the light is unpolarised in vacuum, the angle there is $\theta_0=$ 25.0°. For a resist filling the half-space, refraction lowers the unpolarised contrast by 1.97 × 10⁻⁵. This is less than one thousandth of the contrast itself, and the model gives $C_{\rm U}=$ 0.811 to three figures in this case as well.